**Hot-electron anisotropy in silicon at 77 K**

The program computes the drift speeds v100 and v111 for forces along [100] and [111] in a six-valley model with rough typical silicon parameters. The longitudinal and transverse masses are m_l and m_t; w is the squared force after scaling each valley to a sphere, and the cold share is the fraction of electrons in the two valleys on the [100] axis. It asserts low-field isotropy, agreement of the Ohmic mobility with quadrature, and agreement of the acoustic cooling formula with a golden-rule integral to within 10%. It also asserts that the absorbed power is concave in w over the scanned points, that the anisotropy declines at high field, and that its maximum over the listed fields is smaller at 300 K. A Monte Carlo calculation with elastic acoustic collisions must agree with the two-term solver within 12% for each speed and 8% for their ratio. At 1 kV/cm the main calculation gives v111/v100 = 1.31 and a cold share of 0.557. In this two-term calculation, transfer between valleys accounts for about 85% of the velocity gap, and unequal heating for the rest. The Monte Carlo ratio is 1.25, against 1.29 from the two-term solver under the same elastic-collision assumption.

## Program and output

```python
"""Why hot electrons in silicon at 77 K drift faster along [111] than [100].

Result under test: a [100] field heats four light valleys more than two heavy
ones. Concave power absorption and transfer into the heavy valleys both lower
the [100] drift. A [111] field heats all six valleys equally.

Atomic units are used internally (hbar = e = electron mass = 1).
w: squared force in coordinates that make a valley spherical = F.M^-1.F.
cold: the two valleys on the [100] axis; hot: the other four valleys.
power: mean energy absorbed from the field per electron and unit time.
The solver keeps the isotropic and first angular parts of the distribution.
The Monte Carlo calculation keeps the complete angular distribution.
Material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import spsolve
from scipy.special import gamma as gamma_function

pc = const.physical_constants
HARTREE = pc["Hartree energy in eV"][0]
BOHR_M = pc["Bohr radius"][0]
BOHR_A = BOHR_M * 1e10
SPEED_CM = pc["atomic unit of velocity"][0] * 100
TIME_S = pc["atomic unit of time"][0]
FIELD_KVCM = pc["atomic unit of electric field"][0] / 1e5
KELVIN = pc["Boltzmann constant in eV/K"][0] / HARTREE

M_L, M_T = 0.916, 0.19
M_DOS = (M_L * M_T**2) ** (1 / 3)
M_COND = 3 / (1 / M_L + 2 / M_T)
M_ACOUSTIC = (M_L + 2 * M_T) / 3
DENSITY_SI, SOUND_SI, XI_EV = 2330.0, 9000.0, 9.0
DENSITY = DENSITY_SI * BOHR_M**3 / const.m_e
SOUND = SOUND_SI * 100 / SPEED_CM
XI = XI_EV / HARTREE
# type, phonon energy in grid steps of 0.001 eV, coupling in eV/angstrom
PHONONS = [("f", 20, 0.3), ("f", 54, 2.8), ("g", 18, 0.9), ("g", 62, 11.0)]
STEP = 0.001 / HARTREE
GRID_SIZES = (400, 800, 1600, 2400)
TAIL_LIMIT = 1e-5


def dos(energy, alpha=0.0):
    """Density-of-states shape; alpha is the nonparabolicity."""
    e = np.maximum(energy, 0.0)
    return np.sqrt(e * (1 + alpha * e)) * (1 + 2 * alpha * e)


def acoustic_coefficient(temp):
    return (np.sqrt(2) * XI**2 * temp * KELVIN * M_DOS**1.5
            / (np.pi * DENSITY * SOUND**2))


def phonon_data(steps, coupling, temp):
    omega = steps * STEP
    strength = ((coupling * BOHR_A / HARTREE) ** 2 * M_DOS**1.5
                / (np.sqrt(2) * np.pi * DENSITY * omega))
    return omega, strength, 1 / np.expm1(omega / (temp * KELVIN))


def channels(temp):
    """Rate coefficients, electron energy changes, and f-type flags."""
    rows = [(acoustic_coefficient(temp), 0.0, False)]
    for kind, steps, coupling in PHONONS:
        omega, strength, occ = phonon_data(steps, coupling, temp)
        total = strength * (4 if kind == "f" else 1)
        rows += [(total * (occ + 1), -omega, kind == "f"),
                 (total * occ, omega, kind == "f")]
    return tuple(np.array(column) for column in zip(*rows))


def out_rate(energy, temp, alpha=0.0, only_f=False):
    coef, shift, is_f = channels(temp)
    return sum(c * dos(energy + s, alpha)
               for c, s, f in zip(coef, shift, is_f) if f or not only_f)


def solve_on_grid(w_cold, w_hot, temp, cells, alpha, acoustic_loss):
    """Steady state of the coupled valleys on a grid of given length."""
    e_mid = (np.arange(cells) + 0.5) * STEP
    e_edge = np.arange(1, cells) * STEP
    g_mid, g_edge = dos(e_mid, alpha), dos(e_edge, alpha)
    shell = e_edge * (1 + alpha * e_edge)
    heating = (2 / 3 * shell * g_edge / out_rate(e_edge, temp, alpha)
               / (1 + 2 * alpha * e_edge) ** 2)
    diffusion = (2 * M_ACOUSTIC * SOUND**2 * shell
                 * acoustic_coefficient(temp) * g_edge**2)
    if not acoustic_loss:
        diffusion = np.zeros_like(diffusion)
    half_boltz = np.exp(STEP / (2 * temp * KELVIN))
    blocks = []
    for w in (w_cold, w_hot):
        up = (w * heating + diffusion / half_boltz) / STEP**2
        down = (w * heating + diffusion * half_boltz) / STEP**2
        stay = -np.append(up, 0.0) - np.append(0.0, down)
        blocks.append(diags([up, stay, down], [-1, 0, 1], format="csc"))
    cc, hh = blocks
    ch = hc = 0
    for kind, n, coupling in PHONONS:
        _, strength, occ = phonon_data(n, coupling, temp)
        pair = strength * g_mid[n:] * g_mid[:-n]
        gain = diags([(occ + 1) * pair, occ * pair], [n, -n], format="csc")
        loss = np.zeros(cells)
        loss[n:] += (occ + 1) * pair
        loss[:-n] += occ * pair
        loss = diags([loss], [0], format="csc")
        if kind == "g":
            cc, hh = cc + gain - loss, hh + gain - loss
        else:
            cc, hh = cc - 4 * loss, hh + 2 * gain - 4 * loss
            ch, hc = ch + 4 * gain, hc + 2 * gain
    matrix = bmat([[cc, ch], [hc, hh]], format="csc")
    # One equation is redundant, so the first occupation sets the scale.
    rest = spsolve(matrix[1:, 1:], -matrix[1:, 0].toarray().ravel())
    both = np.append(1.0, rest).reshape(2, cells)
    weight = both * g_mid
    norm = weight.sum(axis=1)
    power = (np.array([w_cold, w_hot])
             * ((both[:, :-1] - both[:, 1:]) @ heating) / (STEP * norm))
    return {"power": power, "share": norm[0] / (norm[0] + 2 * norm[1]),
            "energy": weight @ e_mid / norm,
            "f_rate": weight @ out_rate(e_mid, temp, alpha, True) / norm,
            "tail": (weight[:, -60:].sum(axis=1) / norm).max()}


def solve_valleys(w_cold, w_hot, temp, alpha=0.0, acoustic_loss=True):
    """Lengthen the energy grid until its last 0.06 eV is nearly empty."""
    for cells in GRID_SIZES:
        state = solve_on_grid(w_cold, w_hot, temp, cells, alpha,
                              acoustic_loss)
        if state["tail"] < TAIL_LIMIT:
            break
    assert state["tail"] < TAIL_LIMIT, "energy grid too short"
    return state


def drift(field_kvcm, direction, temp, **options):
    force = field_kvcm / FIELD_KVCM
    if direction == "100":
        w_pair = force**2 / M_L, force**2 / M_T
    else:
        w_pair = force**2 / M_COND, force**2 / M_COND
    state = solve_valleys(*w_pair, temp, **options)
    p = state["share"]
    state["v"] = (p * state["power"][0] + (1 - p) * state["power"][1]) / force
    return state


def monte_carlo(field_kvcm, unit, temp, steps, burn, seed):
    """Constant-rate free flights in real k space; acoustics are elastic."""
    rng, count = np.random.default_rng(seed), 2500
    masses = np.full((3, 3), M_T) + np.eye(3) * (M_L - M_T)
    coef, shift, is_f = channels(temp)
    ceiling = out_rate(0.20 / HARTREE, temp)
    force = field_kvcm / FIELD_KVCM * unit
    axis = rng.integers(0, 3, count)
    k = rng.normal(size=(count, 3)) * np.sqrt(masses[axis] * 150 * KELVIN)
    speed = n_cold = f_cold = f_hot = overflow = 0.0
    for step in range(steps):
        k += rng.exponential(1 / ceiling, count)[:, None] * force
        mass = masses[axis]
        velocity = k / mass
        energy = 0.5 * (k * velocity).sum(axis=1)
        rates = coef[:, None] * np.sqrt(
            np.maximum(energy + shift[:, None], 0.0))
        cumulative = np.cumsum(rates, axis=0)
        if step >= burn:
            cold = axis == 0
            f_rate = rates[is_f].sum(axis=0)
            speed += (velocity @ unit).sum()
            n_cold += cold.sum()
            f_cold += f_rate[cold].sum()
            f_hot += f_rate[~cold].sum()
            overflow += (cumulative[-1] > ceiling).sum()
        pick = (rng.random(count) * ceiling > cumulative).sum(axis=0)
        hit = np.flatnonzero(pick < len(coef))
        chosen = pick[hit]
        new_energy = energy[hit] + shift[chosen]
        jump = is_f[chosen] * rng.integers(1, 3, len(hit))
        axis[hit] = (axis[hit] + jump) % 3
        normal = rng.normal(size=(len(hit), 3))
        normal /= np.linalg.norm(normal, axis=1)[:, None]
        k[hit] = normal * np.sqrt(2 * new_energy[:, None] * masses[axis[hit]])
    samples = count * (steps - burn)
    assert overflow / samples < 1e-4
    mean_cold, mean_hot = f_cold / n_cold, f_hot / (samples - n_cold)
    predicted = mean_hot / (mean_hot + 2 * mean_cold)
    return speed / samples, n_cold / samples, predicted


COLD_BATH, WARM_BATH, FIELD = 77.0, 300.0, 1.0

# Low-field limit against an integral over the thermal distribution.
tiny = 0.0005
low100, low111 = [drift(tiny, d, COLD_BATH) for d in ("100", "111")]
mean_time = quad(lambda x: x**1.5 * np.exp(-x)
                 / out_rate(x * COLD_BATH * KELVIN, COLD_BATH),
                 0, 40, limit=400)[0] / gamma_function(2.5)
mobility_quad = mean_time / M_COND * SPEED_CM / (FIELD_KVCM * 1000)
mobility = low111["v"] * SPEED_CM / (tiny * 1000)
assert abs(mobility / mobility_quad - 1) < 0.01  # finite energy cells
assert abs(low111["v"] / low100["v"] - 1) < 1e-3
assert abs(low100["share"] - 1 / 3) < 1e-3

# Acoustic cooling against a golden-rule integral with Bose occupations.
t_e, t_bath = 150 * KELVIN, COLD_BATH * KELVIN
x_q, weight_q = np.polynomial.legendre.leggauss(300)
x_u, weight_u = np.polynomial.legendre.leggauss(60)
q_max = np.sqrt(320 * t_e * M_L)
q = (x_q[:, None] + 1) * q_max / 2
u = (x_u[None, :] + 1) / 2
a = q**2 * (u**2 / M_L + (1 - u**2) / M_T)
omega_q = SOUND * q
occupation = 1 / np.expm1(omega_q / t_bath)
emit = np.exp(-(omega_q + a / 2) ** 2 / (2 * t_e * a))
absorb = np.exp(-(omega_q - a / 2) ** 2 / (2 * t_e * a))
integrand = (4 * np.pi * q**2 / (2 * np.pi) ** 3 * 2 * np.pi
             * XI**2 * q / (2 * DENSITY * SOUND) * omega_q
             * ((occupation + 1) * emit - occupation * absorb)
             / np.sqrt(2 * np.pi * t_e * a))
loss_golden = weight_q @ integrand @ weight_u * q_max / 4
loss_formula = (8 * M_ACOUSTIC * SOUND**2 * acoustic_coefficient(COLD_BATH)
                * t_e**1.5 * (1 / t_bath - 1 / t_e) / np.sqrt(np.pi))
# The formula assumes phonon energies small compared with thermal energies.
assert abs(loss_formula / loss_golden - 1) < 0.10

# Concavity of the isolated-valley power, from secant slopes.
w_scan = np.geomspace(0.01, 20, 14) ** 2 / FIELD_KVCM**2 / M_T
h_scan = np.array([solve_valleys(w, w, COLD_BATH)["power"][0]
                   for w in w_scan])
slopes = np.diff(np.append(0, h_scan)) / np.diff(np.append(0, w_scan))
assert np.all(slopes > 0) and np.all(np.diff(slopes) < 0)

# Field dependence and the effect of lattice temperature.
fields = [0.01, 0.1, 0.3, 1.0, 2.0, 5.0, 10.0, 20.0]
table = [(f, drift(f, "100", COLD_BATH), drift(f, "111", COLD_BATH))
         for f in fields]
ratios = np.array([b["v"] / a_["v"] for _, a_, b in table])
warm = np.array([drift(f, "111", WARM_BATH)["v"]
                 / drift(f, "100", WARM_BATH)["v"] for f in fields[3:]])
assert 0 < np.argmax(ratios) < len(fields) - 1
assert ratios[-1] < ratios.max() - 0.02
assert warm.max() < ratios.max() and warm[0] < ratios[3]

# The worked field, with an isolated-valley comparison.
_, s100, s111 = table[fields.index(FIELD)]
force = FIELD / FIELD_KVCM
isolated = [solve_valleys(force**2 / m, force**2 / m, COLD_BATH)["power"][0]
            for m in (M_L, M_T)]
v_isolated = (isolated[0] + 2 * isolated[1]) / (3 * force)
p_cold, p_hot = s100["power"]
transfer_gap = (s100["share"] - 1 / 3) * (p_hot - p_cold) / force
heating_gap = s111["v"] - (p_cold + 2 * p_hot) / (3 * force)
assert s111["v"] > v_isolated
assert s111["v"] > 1.03 * s100["v"]
assert s100["share"] > 1 / 3 and p_hot > p_cold
assert s100["energy"][1] > s100["energy"][0]

# Complete angular distribution, with elastic acoustics on both sides.
mc100, mc_share, balance_share = monte_carlo(
    FIELD, np.array([1.0, 0.0, 0.0]), COLD_BATH, 7000, 2000, 11)
mc111, _, _ = monte_carlo(
    FIELD, np.ones(3) / np.sqrt(3), COLD_BATH, 4000, 1000, 12)
el100, el111 = [drift(FIELD, d, COLD_BATH, acoustic_loss=False)
                for d in ("100", "111")]
# These margins allow for angular terms omitted by the two-term solver.
assert abs(mc100 / el100["v"] - 1) < 0.12
assert abs(mc111 / el111["v"] - 1) < 0.12
assert abs((mc111 / mc100) / (el111["v"] / el100["v"]) - 1) < 0.08
assert abs(mc_share - el100["share"]) < 0.08
assert abs(mc_share - balance_share) < 0.02  # finite sampling time
assert mc111 > 1.03 * mc100

# Sizes of effects left out of the main calculation.
ALPHA_EV, IMPURITY_CM, KAPPA = 0.5, 1e14, 11.7
bent = [drift(f, "111", COLD_BATH, alpha=ALPHA_EV * HARTREE)["v"]
        / drift(f, "100", COLD_BATH, alpha=ALPHA_EV * HARTREE)["v"]
        for f in (FIELD, 20.0)]
n_imp = IMPURITY_CM * (BOHR_M * 100) ** 3
energy_ref = s111["energy"][0]
log_coulomb = np.log(n_imp ** (-1 / 3) * KAPPA * energy_ref)
impurity_rate = (np.sqrt(2) * np.pi * n_imp * log_coulomb
                 / (KAPPA**2 * np.sqrt(M_DOS) * energy_ref**1.5))
impurity_ratio = impurity_rate / out_rate(energy_ref, COLD_BATH)
band_states = 12 * (M_DOS * t_bath / (2 * np.pi)) ** 1.5
transfer_time = 1 / (s100["f_rate"][0] + s100["f_rate"][1] / 2)
transfer_length_um = transfer_time * s100["v"] * BOHR_M * 1e6

print(f"masses m_l, m_t, m_d, m_c (m_e): {M_L}, {M_T}, {M_DOS:.3f}, "
      f"{M_COND:.3f}")
print(f"density {DENSITY_SI:.0f} kg/m3; sound speed {SOUND_SI:.0f} m/s")
print(f"acoustic deformation potential: {XI_EV:.1f} eV")
for kind, steps, coupling in PHONONS:
    occ77 = phonon_data(steps, coupling, COLD_BATH)[2]
    occ300 = phonon_data(steps, coupling, WARM_BATH)[2]
    print(f"{kind} phonon {steps * 0.001:.3f} eV, {coupling:.1f} eV/angstrom; "
          f"N(77 K)={occ77:.2e}, N(300 K)={occ300:.3f}")
print(f"Ohmic mobility 77 K: solver {mobility:.0f}, quadrature "
      f"{mobility_quad:.0f} cm2/Vs")
print(f"Ohmic v111/v100 at 0.5 V/cm: {low111['v'] / low100['v']:.6f}")
print(f"acoustic cooling, formula/golden rule at electron temperature "
      f"150 K: {loss_formula / loss_golden:.3f}")
print("77 K: F(kV/cm), v100(cm/s), v111(cm/s), v111/v100, cold share [100]")
for (f, a_, b), ratio in zip(table, ratios):
    print(f"{f:6.2f} {a_['v'] * SPEED_CM:.3e} {b['v'] * SPEED_CM:.3e} "
          f"{ratio:.3f} {a_['share']:.3f}")
print("300 K: F(kV/cm):v111/v100 = "
      + ", ".join(f"{f:g}:{r:.3f}" for f, r in zip(fields[3:], warm)))
print(f"worked case: {COLD_BATH:.0f} K, {FIELD:.1f} kV/cm")
print(f"mean energy [100], cold and hot: {s100['energy'][0] * HARTREE:.4f}, "
      f"{s100['energy'][1] * HARTREE:.4f} eV")
print(f"mean energy [111]: {energy_ref * HARTREE:.4f} eV")
power_unit = HARTREE / TIME_S * 1e-12
print(f"power [100], cold and hot: {p_cold * power_unit:.5f}, "
      f"{p_hot * power_unit:.5f} eV/ps")
print(f"power [111]: {s111['power'][0] * power_unit:.5f} eV/ps")
print(f"drift [100], cold and hot valleys: {p_cold / force * SPEED_CM:.3e}, "
      f"{p_hot / force * SPEED_CM:.3e} cm/s")
print(f"v100 with isolated, equally filled valleys: "
      f"{v_isolated * SPEED_CM:.3e} cm/s")
print(f"total gap v111-v100: {(s111['v'] - s100['v']) * SPEED_CM:.3e} cm/s")
print(f"gap from unequal heating: {heating_gap * SPEED_CM:.3e} cm/s")
print(f"gap from valley transfer: {transfer_gap * SPEED_CM:.3e} cm/s")
print("comparison at the worked field with elastic acoustic collisions:")
print(f"Monte Carlo v100, v111: {mc100 * SPEED_CM:.3e}, "
      f"{mc111 * SPEED_CM:.3e} cm/s; ratio {mc111 / mc100:.3f}")
print(f"two-term v100, v111: {el100['v'] * SPEED_CM:.3e}, "
      f"{el111['v'] * SPEED_CM:.3e} cm/s; ratio {el111['v'] / el100['v']:.3f}")
print(f"cold share: Monte Carlo {mc_share:.3f}, rate balance "
      f"{balance_share:.3f}, two-term {el100['share']:.3f}")
print(f"nonparabolicity {ALPHA_EV:.1f} /eV: v111/v100 at 1, 20 kV/cm = "
      f"{bent[0]:.3f}, {bent[1]:.3f}")
print(f"impurities {IMPURITY_CM:.0e} cm^-3, dielectric constant {KAPPA}: "
      f"impurity/lattice rate {impurity_ratio:.4f}")
print(f"electron density/band density of states at {IMPURITY_CM:.0e} cm^-3: "
      f"{n_imp / band_states:.2e}")
print(f"valley transfer time: {transfer_time * TIME_S * 1e12:.1f} ps")
print(f"drift distance in that time: {transfer_length_um:.2f} um")
print("finished without a failed check")
```

It prints:

```
masses m_l, m_t, m_d, m_c (m_e): 0.916, 0.19, 0.321, 0.258
density 2330 kg/m3; sound speed 9000 m/s
acoustic deformation potential: 9.0 eV
f phonon 0.020 eV, 0.3 eV/angstrom; N(77 K)=5.16e-02, N(300 K)=0.856
f phonon 0.054 eV, 2.8 eV/angstrom; N(77 K)=2.92e-04, N(300 K)=0.141
g phonon 0.018 eV, 0.9 eV/angstrom; N(77 K)=7.11e-02, N(300 K)=0.994
g phonon 0.062 eV, 11.0 eV/angstrom; N(77 K)=8.75e-05, N(300 K)=0.100
Ohmic mobility 77 K: solver 22084, quadrature 22180 cm2/Vs
Ohmic v111/v100 at 0.5 V/cm: 1.000009
acoustic cooling, formula/golden rule at electron temperature 150 K: 1.047
77 K: F(kV/cm), v100(cm/s), v111(cm/s), v111/v100, cold share [100]
  0.01 2.186e+05 2.193e+05 1.003 0.335
  0.10 1.567e+06 1.763e+06 1.125 0.423
  0.30 2.901e+06 3.857e+06 1.330 0.568
  1.00 6.302e+06 8.276e+06 1.313 0.557
  2.00 8.975e+06 1.133e+07 1.263 0.529
  5.00 1.183e+07 1.424e+07 1.203 0.501
 10.00 1.328e+07 1.546e+07 1.165 0.482
 20.00 1.467e+07 1.650e+07 1.125 0.453
300 K: F(kV/cm):v111/v100 = 1:1.014, 2:1.036, 5:1.090, 10:1.123, 20:1.117
worked case: 77 K, 1.0 kV/cm
mean energy [100], cold and hot: 0.0254, 0.0317 eV
mean energy [111]: 0.0304 eV
power [100], cold and hot: 0.00298, 0.01048 eV/ps
power [111]: 0.00828 eV/ps
drift [100], cold and hot valleys: 2.982e+06, 1.048e+07 cm/s
v100 with isolated, equally filled valleys: 7.969e+06 cm/s
total gap v111-v100: 1.974e+06 cm/s
gap from unequal heating: 2.931e+05 cm/s
gap from valley transfer: 1.681e+06 cm/s
comparison at the worked field with elastic acoustic collisions:
Monte Carlo v100, v111: 5.822e+06, 7.302e+06 cm/s; ratio 1.254
two-term v100, v111: 6.320e+06, 8.132e+06 cm/s; ratio 1.287
cold share: Monte Carlo 0.518, rate balance 0.519, two-term 0.539
nonparabolicity 0.5 /eV: v111/v100 at 1, 20 kV/cm = 1.317, 1.138
impurities 1e+14 cm^-3, dielectric constant 11.7: impurity/lattice rate 0.0069
electron density/band density of states at 1e+14 cm^-3: 2.81e-05
valley transfer time: 13.7 ps
drift distance in that time: 0.86 um
finished without a failed check
```
